# Limits of the Cunningham slip correction and the mean free path behind them

## Task and conventions

A silica nanosphere of radius $a=$ 100 nm is levitated in the residual hydrogen of a process chamber at 300 K and 1 Pa. The task is to find the rate at which the gas damps its motion.

The sphere moves at speed $U$ relative to the gas, and $F$ is the magnitude of the drag. The gas is ideal, with molecular mass $m=$ 2.016 amu, density $\rho=mp/(k_BT)$, viscosity $\mu$ and mean thermal speed

$$\bar c=\sqrt{\frac{8k_BT}{\pi m}} .$$

The slip correction $C$ is defined by

$$F=\frac{6\pi\mu aU}{C},$$

and the interpolation formula for it is

$$C=1+\mathrm{Kn}\left(A+B\,e^{-c/\mathrm{Kn}}\right),\qquad \mathrm{Kn}=\frac{\lambda}{a}. \tag{1}$$

Here $c$ is a pure number, not a speed. The damping rate is $\Gamma=F/(MU)$, where $M=\tfrac43\pi a^3\rho_s$ is the mass of the sphere.

A fraction $\alpha$ of the molecules that hit the surface is reflected diffusely and the rest specularly. Diffuse molecules leave with a Maxwell distribution at the gas temperature and with no mean tangential velocity relative to the surface. The speed $U$ is small compared with $\bar c$, and terms beyond the first order in $U$ are dropped.

The model uses four assumed parameters: viscosity $\mu=$ 9 × 10⁻⁶ Pa s, independent of pressure; sphere density $\rho_s=$ 2000 kg/m³; $\alpha=$ 1; and $c=$ 1. The numerical results belong to this model.

## A wrong attempt

**This attempt is wrong, and so is its answer.** Primes mark its quantities.

**Step 1.** The attempt takes the mean free path from the elementary relation $\mu=\tfrac13\rho\bar c\lambda'$:

$$\lambda'=\frac{3\mu}{\rho\bar c}.$$

This gives $\lambda'=$ 18.8 mm and $\mathrm{Kn}'=\lambda'/a=$ 1.88 × 10⁵.

**Step 2.** It takes a set of constants fitted for diffuse reflection, $A=$ 1.00, $B=$ 0.616 and $c=$ 1, and puts them into (1) together with $\mathrm{Kn}'$:

$$C'=1+\mathrm{Kn}'\left(A+B\,e^{-c/\mathrm{Kn}'}\right).$$

The outcome is $C'=$ 3.04 × 10⁵.

**Step 3.** It computes the damping rate from

$$\Gamma'=\frac{6\pi\mu a}{C'M}.$$

**Wrong answer:** $\Gamma'=$ 6.66 s⁻¹.

## The symptom: less drag than a mirror

At this pressure either mean free path is far larger than the sphere. The drag can then be found by counting the momentum of molecules that arrive undisturbed by the sphere. This count needs neither a viscosity nor a mean free path.

Work in the frame of the sphere, where the gas drifts with velocity $\mathbf U$. To first order the arriving molecules have the distribution

$$f=f_0\left(1+\frac{\mathbf v\cdot\mathbf U}{\sigma^2}\right),\qquad \sigma^2=\frac{k_BT}{m},$$

where $f_0$ is the Maxwell distribution at rest. For one velocity component, the Gaussian integrals over positive values are

$$\langle v\rangle_+=\frac{\sigma}{\sqrt{2\pi}}=\frac{\bar c}{4},\qquad \langle v^2\rangle_+=\frac{\sigma^2}{2},\qquad \langle v^3\rangle_+=\frac{2\sigma^3}{\sqrt{2\pi}}=\frac{\sigma^2\bar c}{2}.$$

Take a surface element with outward normal $\mathbf n$, and let $U_n$ and $U_t$ be the normal and tangential components of the drift. The part of $f_0$ without drift gives a uniform pressure, which sums to zero over the sphere. The drift adds these momentum fluxes from arriving molecules:

- normal component, along $\mathbf n$: $\tfrac12\rho\bar c\,U_n$;
- tangential component: $\tfrac14\rho\bar c\,U_t$.

**Specular reflection.** The normal part is doubled and the tangential part cancels. The force per area is $\rho\bar c\,U_n$ along $\mathbf n$. With $U_n=U\cos\theta$, its component along $\mathbf U$ integrates to

$$F_{\rm spec}=\rho\bar cU\int\cos^2\theta\,dS=\frac{4\pi}{3}\rho\bar c a^2U .$$

**Diffuse reflection.** The arriving molecules deliver their normal and tangential momentum once. The average of $\cos^2\theta$ over the sphere is $\tfrac13$ and that of $\sin^2\theta$ is $\tfrac23$, so this part is

$$4\pi a^2\rho\bar cU\left(\frac12\cdot\frac13+\frac14\cdot\frac23\right)=\frac{4\pi}{3}\rho\bar ca^2U .$$

The departing molecules add a recoil. The drift changes the number arriving per area and time by $-\tfrac12 nU_n$, where $n$ is the number density, and the same number must leave. A diffuse molecule carries away the mean normal momentum

$$m\frac{\langle v^2\rangle_+}{\langle v\rangle_+}=\frac{\pi}{4}m\bar c .$$

The recoil therefore adds $\tfrac{\pi}{8}\rho\bar c\,U_n$ along $\mathbf n$, which is $\pi/8$ times the specular force. For a diffuse fraction $\alpha$ the sum is the Epstein drag:

$$F=\frac{4\pi}{3}\left(1+\frac{\pi\alpha}{8}\right)\rho\bar c a^2U . \tag{2}$$

Since $\alpha$ lies between 0 and 1, the drag cannot fall below the specular value. Division by $MU$ turns this floor into

$$\Gamma_{\rm spec}=\frac{\rho\bar c}{\rho_s a},$$

which is 7.17 s⁻¹ here. The attempt found 6.66 s⁻¹ for a diffusely reflecting sphere. Its answer lies below the floor, so no value of $\alpha$ can rescue it.

A different viscosity would not reveal the fault. At large $\mathrm{Kn}'$ the attempt contains $\mu$ through the ratio $\mu/\lambda'=\rho\bar c/3$, from which the viscosity has dropped out.

## The faulty line

The faulty line is Step 2:

$$C'=1+\mathrm{Kn}'\left(A+B\,e^{-c/\mathrm{Kn}'}\right)\qquad\text{(wrong)}.$$

Step 1 is a permissible definition of a length, and Step 3 follows from the definition of $C$. But the constants in Step 2 were fitted with another length,

$$\lambda=\frac{2\mu}{\rho\bar c},\qquad\text{that is}\qquad \mu=\frac12\rho\bar c\lambda . \tag{3}$$

The two lengths are related by $\lambda'=\tfrac32\lambda$. Equation (1) is thus evaluated at a Knudsen number that is too large by $3/2$.

## The mended derivation

The derivation starts from (3) and keeps that definition throughout. One constant comes from slip flow, and the sum of two comes from free-molecular flow.

### Slip length at the wall

Let gas flow along a wall with slip speed $u_s$ and shear stress $\tau$. Maxwell's premise is that the molecules arriving at the wall have the same velocity distribution as those in the sheared gas farther out.

The slip speed makes them carry the tangential momentum flux $\tfrac14\rho\bar cu_s$. The shear adds $\tfrac12\tau$: the stress integrand is even in the normal velocity, so the arriving half of the molecules carries half the stress. The diffuse fraction gives up its tangential momentum and the specular fraction keeps it. The balance is

$$\tau=\alpha\left(\frac14\rho\bar cu_s+\frac12\tau\right).$$

Solving for $u_s$ and using (3) gives

$$u_s=\frac{2-\alpha}{\alpha}\,\frac{2\tau}{\rho\bar c}=\zeta\frac{\tau}{\mu},\qquad \zeta=\frac{2-\alpha}{\alpha}\lambda . \tag{4}$$

The factor of two in $2\mu/(\rho\bar c)$ comes from the momentum balance. With definition (3), the slip length for $\alpha=1$ is $\lambda$ itself.

### Drag of a sphere with slip

For slow, incompressible flow past the sphere, the Stokes equations are solved by

$$u_r=U\cos\theta\left(1-\frac{2b}{r}+\frac{2d}{r^3}\right),\qquad u_\theta=-U\sin\theta\left(1-\frac{b}{r}-\frac{d}{r^3}\right),$$

with pressure $-2\mu bU\cos\theta/r^2$ relative to its distant value. The shear stress is $\tau_{r\theta}=-6\mu Ud\sin\theta/r^4$. Integrating the stresses over a sphere gives the drag $F=8\pi\mu bU$.

No gas crosses the surface, so $u_r(a)=0$ and

$$\frac{d}{a^3}=\frac ba-\frac12 .$$

The slip condition $u_\theta(a)=\zeta\tau_{r\theta}(a)/\mu$ reads

$$1-\frac ba-\frac d{a^3}=\frac{6\zeta}{a}\,\frac{d}{a^3}.$$

Eliminating $d$ gives

$$\frac ba=\frac34\,\frac{1+2\zeta/a}{1+3\zeta/a}.$$

From $F=8\pi\mu bU$ and the definition of $C$,

$$C=\frac{1+3\zeta/a}{1+2\zeta/a}=1+\frac{\zeta}{a}+\dots\qquad(\zeta\ll a). \tag{5}$$

### Fixing the constants

**Small Kn.** The exponential in (1) vanishes faster than any power of $\mathrm{Kn}$, which leaves $C\to1+A\,\mathrm{Kn}$. Comparison with (4) and (5) gives

$$A=\frac{2-\alpha}{\alpha}. \tag{6}$$

**Large Kn.** Equation (2) and the definition of $C$ give

$$C\to\frac{9\mu}{2\rho\bar ca\,(1+\pi\alpha/8)} .$$

Now $\mu$ is replaced through (3), the definition already used for $A$:

$$C\to\frac{9\,\mathrm{Kn}}{4(1+\pi\alpha/8)} .$$

The exponential in (1) tends to 1, so that

$$A+B=\frac{9}{4(1+\pi\alpha/8)}. \tag{7}$$

For $\alpha=1$ these equations give $A=1$, $A+B=$ 1.62 and $B=$ 0.616. This is the set used in the attempt, and its mean free path is $\lambda$, not $\lambda'$.

The two leading limits do not fix $c$. At large $\mathrm{Kn}$ it first appears in the constant term:

$$C=(A+B)\,\mathrm{Kn}+1-Bc+\dots$$

### Changing the definition correctly

Suppose a calculation uses another Knudsen number, $\mathrm{Kn}'=s\,\mathrm{Kn}$ with constant $s$. The value of $C$ stays the same if all three constants are converted:

$$A'=\frac As,\qquad B'=\frac Bs,\qquad c'=s\,c . \tag{8}$$

Substitution into (1) confirms this, since $\mathrm{Kn}'A'=\mathrm{Kn}\,A$, $\mathrm{Kn}'B'=\mathrm{Kn}\,B$ and $c'/\mathrm{Kn}'=c/\mathrm{Kn}$.

For the length in Step 1, $s=3/2$. The constants that go with $\lambda'$ are therefore $A'=$ 0.667, $B'=$ 0.410 and $c'=$ 1.50. With them, Step 2 gives the right slip correction.

## Size of the error for the levitated sphere

Definition (3) gives $\lambda=$ 12.5 mm, $\mathrm{Kn}=$ 1.25 × 10⁵ and $C=$ 2.03 × 10⁵. The mended damping rate is

$$\Gamma=\frac{6\pi\mu a}{CM},$$

which equals 9.99 s⁻¹. The direct momentum count (2) gives 9.99 s⁻¹.

At large $\mathrm{Kn}$ the slip correction is proportional to $\mathrm{Kn}$, so the error tends to a fixed factor:

$$\frac{C'}{C}\to\frac32,\qquad \frac{\Gamma'}{\Gamma}\to\frac23 .$$

The attempt underestimates the damping rate by 33.3 percent. Relative to the specular floor, its result for $\alpha=1$ is $\tfrac23(1+\pi/8)=$ 0.928, which is the symptom found above.

**Ring-down.** In a harmonic trap with weak damping, the displacement obeys $\ddot x+\Gamma\dot x+\omega_0^2x=0$, and its amplitude decays as $e^{-\Gamma t/2}$. The amplitude falls by a factor $e$ in $2/\Gamma=$ 0.200 s. The attempt predicts 0.300 s.

**Pressure from ring-down.** In this limit $\Gamma$ is proportional to $p$. An engineer who inverts the wrong formula for the sphere at 1 Pa infers a pressure of 1.50 Pa.

**Other pressures.** The next table keeps the sphere, the temperature and the assumed parameters, and changes the hydrogen pressure.

| Pressure (Pa) | Kn | $C$, mended | $C'$, wrong | $F'/F$ |
|---|---|---|---|---|
| 1 | 1.25 × 10⁵ | 2.03 × 10⁵ | 3.04 × 10⁵ | 0.667 |
| 1000 | 125 | 203 | 304 | 0.667 |
| 100000 | 1.25 | 2.60 | 3.56 | 0.730 |

The drag ratio in the last row is closer to 1 than in the first. As $\mathrm{Kn}\to0$, both slip corrections tend to 1 and the relative drag error vanishes. The error in $C-1$ does not: it tends to the factor $3/2$ there as well.

## Check before using a set of constants

1. Write down the relation between $\mu$ and $\lambda$ that belongs to the constants, and whether $\mathrm{Kn}$ contains the radius or the diameter.
2. Convert all three constants with (8) if the calculation uses another definition.
3. Compute $6\pi\mu aU/C$ at large $\mathrm{Kn}$ and compare it with (2). For $0\le\alpha\le1$ the drag must lie between $1$ and $1+\pi/8$ times $\tfrac{4\pi}{3}\rho\bar ca^2U$.

## Exercises

**1.** Convert the constants to a Knudsen number based on the diameter, $\mathrm{Kn}'=\lambda/(2a)$.

*Answer.* Here $s=\tfrac12$, so (8) doubles $A$ and $B$ and halves $c$.

**2.** For hard spheres of diameter $D$, the first Chapman–Enskog approximation is $\mu=\frac{5}{16D^2}\sqrt{mk_BT/\pi}$, and the collision mean free path is $\lambda_h=1/(\sqrt2\,\pi D^2n)$. By what factor is $C$ wrong at large $\mathrm{Kn}$ if $\lambda_h$ is used with the constants (6) and (7)?

*Answer.* The two expressions give $\mu=\frac{5\pi}{32}\rho\bar c\lambda_h$. Comparison with (3) gives $s=\lambda_h/\lambda=16/(5\pi)=$ 1.019, and $C$ is too large by this factor.

**3.** Find $A$ and $B$ for $\alpha=\tfrac12$.

*Answer.* Equation (6) gives $A=3$ and (7) gives $A+B=$ 1.88, so $B=$ −1.12. The negative sign means that $(C-1)/\mathrm{Kn}$ falls from its slip-flow value to its free-molecular value as $\mathrm{Kn}$ grows.